**Harmonic trap current and its two optima**

The program treats a trap at distance x from the injector in a film of thickness d, with capture rate c, emission rate e and decay constant κ. The current is q[ce/(c+e)](f_L − f_R), where q is the elementary charge and f_L and f_R are the electrode occupations. It asserts that rate matrices reproduce this current, and that a separate delta-trap scattering calculation reproduces the integrated transmission and the best position. For a 6 nm barrier with unequal electrodes, both routes place the optimum at 3.038 nm. Direct maximization also confirms the formula for the best trap energy. In the 10 nm example with equal electrodes, the best position is 5 nm and the zero-bias energy optimum lies 10.5 meV above the Fermi level. The output also sizes neglected effects; in the classical limit of Gaussian broadening, an assumed lattice relaxation energy of 1 eV alone multiplies the example's current by 2.5 × 10⁻⁵. That limit needs phonon energies well below the thermal energy; oxide optical phonons exceed it at 300 K, which makes the reduction less severe.

## Numerical check

```python
# Result under test: a trap at distance x from the injecting electrode carries
# I = q*c*e/(c+e)*(f_left-f_right), with c=nu_L*exp(-2*kappa*x) and
# e=nu_R*exp(-2*kappa*(d-x)).  Its best position is
# x_best=d/2+log(nu_L/nu_R)/(4*kappa).  The best trap energy is tested too.
# d: film thickness; kappa: decay constant; nu: attempt rate; f: occupation.
# Lengths are in nm, energies in eV, rates in 1/s unless stated otherwise.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar

q = const.e
hbar = const.hbar / q
kb = const.k / q
h2m = const.hbar**2 / (2 * const.m_e) / q * 1e18
hbar_mass = const.hbar / const.m_e * 1e18

# Rough typical parameters for a TiN / hafnium-zirconium oxide / TiN film.
thickness, barrier, mass = 10.0, 2.0, 0.20
electrode_energy, temperature, bias = 5.0, 300.0, 0.10
trap_density_cm3 = 1e19
kt = kb * temperature


def decay(depth, m=mass):
    return np.sqrt(m * depth / h2m)


def attempt(depth, kinetic):
    kap = decay(depth)
    k_scaled = mass * np.sqrt(kinetic / h2m)
    return 4 * hbar_mass / mass * k_scaled * kap**3 / (k_scaled**2 + kap**2)


def fermi(energy, mu, thermal):
    return 0.5 * (1 - np.tanh((energy - mu) / (2 * thermal)))


def window(u, v):
    return np.sinh(v / 2) / (np.cosh(v / 2) + np.cosh(u))


def steady(in_l, out_l, in_r, out_r, states=1):
    """Stationary rate-matrix solution: particle current and occupancy."""
    matrix = np.zeros((states + 1, states + 1))
    for s in range(1, states + 1):
        matrix[s, 0] += in_l + in_r
        matrix[s, s] -= out_l + out_r
    matrix[0, :] = 1
    rhs = np.zeros(states + 1)
    rhs[0] = 1
    prob = np.linalg.solve(matrix, rhs)
    occupied = prob[1:].sum()
    return states * in_l * prob[0] - out_l * occupied, occupied


# Coherent scattering by a delta trap inside a rectangular barrier.
def incident(energy, x, d, kin_l, kin_r, trap=True):
    kap = np.sqrt(-mass * energy / h2m + 0j)
    kl = np.sqrt((kin_l + energy + barrier) / h2m + 0j)
    kr = np.sqrt((kin_r + energy + barrier) / h2m + 0j)

    def back(psi, slope, length):
        ch, sh = np.cosh(kap * length), np.sinh(kap * length)
        return (psi * ch - mass * slope / kap * sh,
                slope * ch - kap / mass * psi * sh)

    psi, slope = back(1.0 + 0j, 1j * kr, d - x)
    if trap:
        slope = slope + 2 * decay(barrier) / mass * psi
    psi, slope = back(psi, slope, x)
    return (psi + slope / (1j * kl)) / 2, kr / kl


nodes, weights = np.polynomial.legendre.leggauss(80)


def scattering_rate(x, d, kin_l, kin_r):
    e0, e1 = -barrier + 0j, -barrier + 1e-6 + 0j
    a0 = incident(e0, x, d, kin_l, kin_r)[0]
    for _ in range(30):
        a1 = incident(e1, x, d, kin_l, kin_r)[0]
        if a1 == a0:
            break
        e2 = e1 - a1 * (e1 - e0) / (a1 - a0)
        e0, a0, e1 = e1, a1, e2
        if abs(e1 - e0) < 1e-15:
            break
    width = -2 * e1.imag
    limit = 1.5705
    angle = limit * nodes
    energies = e1.real + width / 2 * np.tan(angle)
    amp, ratio = incident(energies, x, d, kin_l, kin_r)
    trans = ratio.real / abs(amp)**2
    area = np.sum(limit * weights * trans * width / 2 / np.cos(angle)**2)
    return area / (2 * np.pi * hbar), width / hbar


kappa = decay(barrier)
test_d, kin_left, kin_right = 6.0, 5.0, 1.0
nu_l, nu_r = attempt(barrier, kin_left), attempt(barrier, kin_right)
scatter_errors = []
for x in (2.6, 3.0, 3.4):
    c = nu_l * np.exp(-2 * kappa * x)
    e = nu_r * np.exp(-2 * kappa * (test_d - x))
    integrated, total = scattering_rate(x, test_d, kin_left, kin_right)
    scatter_errors.append(abs(integrated / (c * e / (c + e)) - 1))
    assert abs(total / (c + e) - 1) < 1e-3
# The finite energy window omits about 2e-4 of a Lorentzian.
assert max(scatter_errors) < 1e-3
found = minimize_scalar(
    lambda x: -scattering_rate(x, test_d, kin_left, kin_right)[0] / 1e7,
    bounds=(2.7, 3.3), method="bounded", options={"xatol": 1e-6}).x
predicted = test_d / 2 + np.log(nu_l / nu_r) / (4 * kappa)
assert abs(found - predicted) < 1e-3
assert abs(predicted - test_d / 2) > 0.01
c = nu_l * np.exp(-2 * kappa * found)
e = nu_r * np.exp(-2 * kappa * (test_d - found))
assert abs(steady(c, 0, 0, e)[1] - 0.5) < 0.01

# Stationary current with partial filling and return processes.
for gl, gr, fl, fr in ((1.0, 3.0, 0.8, 0.3), (5.0, 0.2, 0.6, 0.5)):
    numerical = steady(gl * fl, gl * (1-fl), gr * fr, gr * (1-fr))[0]
    assert np.isclose(numerical, gl * gr / (gl + gr) * (fl - fr))

# Main example and its spatial profile.
nu = attempt(barrier, electrode_energy)
center = thickness / 2
gamma = nu * np.exp(-2 * kappa * center)
rate_max = np.sqrt(nu * nu) * np.exp(-kappa * thickness) / 2
v = bias / kt
occupation_factor = window(0.0, v)
assert np.isclose(window(0.7, v), fermi(0.7*kt, bias/2, kt)
                  - fermi(0.7*kt, -bias/2, kt))
current = q * rate_max * occupation_factor


def one_way(x, states=1):
    return steady(nu * np.exp(-2*kappa*x), 0, 0,
                  nu * np.exp(-2*kappa*(thickness-x)), states)[0]


fwhm = np.arccosh(2) / kappa
assert np.isclose(one_way(center + fwhm/2) / one_way(center), 0.5)
positions = np.linspace(0, thickness, 4001)
profile = np.array([one_way(x) for x in positions])
effective = np.pi / (2 * kappa)
area = np.sum((profile[1:] + profile[:-1]) / 2 * np.diff(positions))
assert abs(area / (rate_max * effective) - 1) < 1e-4
density = current * trap_density_cm3 * effective * 1e-7
spin_shift = np.log(2) / (4 * kappa)
spin_best = minimize_scalar(lambda x: -one_way(x, 2) / rate_max,
                            bounds=(4.5, 5.5), method="bounded",
                            options={"xatol": 1e-7}).x
assert abs(spin_best - center - spin_shift) < 1e-4


# Energy optimum for a central trap; offset is measured above mean Fermi level.
def log_current(offset, voltage, thermal):
    depth = barrier - offset
    return (np.log(attempt(depth, electrode_energy + offset) / 2)
            - decay(depth) * thickness
            + np.log(window(offset / thermal, voltage / thermal)))


def energy_optimum(voltage, thermal):
    offset = 0.0
    for _ in range(100):
        depth, kin = barrier - offset, electrode_energy + offset
        kap = decay(depth)
        ks = mass * np.sqrt(kin / h2m)
        total = kap**2 + ks**2
        slope = (kap*thickness/(2*depth) + (kap**2-ks**2)/(2*kin*total)
                 - (3*ks**2+kap**2)/(2*depth*total))
        p, c_h = thermal * slope, np.cosh(voltage / (2*thermal))
        z = (p*c_h + np.sqrt(p*p*c_h*c_h + 1-p*p)) / (1-p)
        offset = thermal * np.log(z)
    return offset, slope


energy_results = []
for voltage, temp in ((1e-6, 300.0), (bias, 300.0), (bias, 358.0)):
    thermal = kb * temp
    offset, slope = energy_optimum(voltage, thermal)
    direct = minimize_scalar(lambda z: -log_current(z, voltage, thermal),
                             bounds=(-0.1, 0.2), method="bounded",
                             options={"xatol": 1e-9}).x
    assert abs(offset - direct) < 1e-5
    scan = np.linspace(-2.0, 1.9, 7801)
    best_scan = scan[np.argmax(log_current(scan, voltage, thermal))]
    assert abs(best_scan - offset) < 0.001
    energy_results.append((offset, slope))
zero_offset, zero_slope = energy_results[0]
assert abs(zero_offset - 2*kt*np.arctanh(kt*zero_slope)) < 1e-6
assert kappa * thickness < barrier / kt

# Lattice relaxation: classical Gaussian broadening, rough energy 1 eV.
relaxation = 1.0
grid = np.linspace(-4, 4, 80001)
step = grid[1] - grid[0]


def relaxed_rates(mu):
    norm = np.sqrt(4*np.pi*relaxation*kt)
    gain = np.exp(-(grid-relaxation)**2/(4*relaxation*kt)) / norm
    loss = np.exp(-(grid+relaxation)**2/(4*relaxation*kt)) / norm
    filled = 1 / (1 + np.exp((grid-mu)/kt))
    empty = 1 / (1 + np.exp(-(grid-mu)/kt))
    return np.sum(filled*gain)*step, np.sum(empty*loss)*step


in_l, out_l = relaxed_rates(bias/2)
in_r, out_r = relaxed_rates(-bias/2)
assert np.isclose(in_l/out_l, np.exp(bias/(2*kt)), rtol=1e-5)
relaxed_factor = (steady(in_l, out_l, in_r, out_r)[0]
                  / (0.5*occupation_factor))


# Three-dimensional short-range trap beside a planar electrode.
def rate_3d(distance):
    k_el = np.sqrt(electrode_energy / h2m)

    def integrand(t):
        p = np.sqrt(kappa**2 + t*t)
        ks = mass * np.sqrt(k_el**2 - t*t)
        return (kappa*t*np.exp(-2*(p-kappa)*distance)
                * 4*hbar_mass/mass*ks/(p*p+ks*ks))
    return quad(integrand, 0, k_el, limit=200)[0]*np.exp(-2*kappa*distance)


plane_q = quad(lambda t: kappa*t/(kappa**2+t*t)
               * np.exp(-2*np.sqrt(kappa**2+t*t)), 0, 30)[0]
plane_r = quad(lambda r: kappa*r*np.exp(-2*kappa*np.sqrt(r*r+1))
               / (r*r+1), 0, 20)[0]
assert np.isclose(plane_q, plane_r, rtol=1e-5)
factor_3d = rate_3d(center) / gamma


def combined_3d(x):
    left, right = rate_3d(x), rate_3d(thickness-x)
    return left*right/(left+right)


assert combined_3d(center) > max(combined_3d(center-0.1),
                                combined_3d(center+0.1))

# Two-band dispersion, mass change, and lowering by the nearest image in each
# electrode; the further images reduce the lowering slightly.
gap, optical_eps = 5.5, 4.5
two_band = np.exp(kappa*thickness*(1-np.sqrt(1-barrier/gap)))
heavy = np.exp((kappa-decay(barrier, 0.25))*thickness)
mid = (np.arange(100000)+0.5)*thickness/100000
image_ev_nm = q/(16*np.pi*const.epsilon_0*optical_eps)*1e9
lowered = np.maximum(barrier-image_ev_nm*(1/mid+1/(thickness-mid)), 0)
image_factor = np.exp(kappa*thickness-np.mean(decay(lowered))*thickness)

# Semiclassical tilt with fixed attempt rates and the trap level tied to the
# local band edge.
gl_n, gl_w = np.polynomial.legendre.leggauss(40)
fraction, gl_w = (gl_n+1)/2, gl_w/2


def tilted(drop, voltage):
    x = np.linspace(0.2, thickness-0.2, 9601)
    field = drop/thickness
    left_b = barrier+field*x[:, None]*fraction
    right_b = np.maximum(barrier-field*(thickness-x)[:, None]*fraction, 0)
    left = nu*np.exp(-2*x*(decay(left_b)@gl_w))
    right = nu*np.exp(-2*(thickness-x)*(decay(right_b)@gl_w))
    weight = window(field*(center-x)/kt, voltage/kt)
    value = left*right/(left+right)*weight
    index = np.argmax(value)
    return x[index], value[index]/(rate_max*window(0, voltage/kt))


tilt_small = tilted(bias, bias)
tilt_large = tilted(1.0, 1.0)
assert tilt_large[0] < center

# Incomplete polarization screening, solved from electrostatic balance.
# The full polarization is assumed to persist, and the bias field is left out
# of the tilt.
polarization, screening, film_eps = 20.0, 0.05, 30.0
field_pol, charge = np.linalg.solve(
    np.array([[film_eps, -1.0], [thickness, 2*screening]]),
    np.array([-polarization*0.01/const.epsilon_0*1e-9, 0.0]))
pol_tilt = tilted(abs(field_pol)*thickness, bias)

# Direct tunnelling, including the transverse momentum sum and two spins.
def direct_transmission(d):
    ks = mass*np.sqrt(electrode_energy/h2m)
    return (16*kappa**2*ks**2/(kappa**2+ks**2)**2
            * np.exp(-2*kappa*d))


amp, ratio = incident(-barrier, 3.0, 6.0, electrode_energy,
                      electrode_energy, False)
assert np.isclose(ratio.real/abs(amp)**2, direct_transmission(6.0), rtol=1e-5)
direct_density = (2*q*q/const.h*bias*direct_transmission(thickness)
                  * kappa/(4*np.pi*thickness)*1e14)

print(f"Film thickness: {thickness:.1f} nm")
print(f"Barrier and trap depth: {barrier:.2f} eV")
print(f"Tunnelling mass: {mass:.2f} electron masses")
print(f"Electrode kinetic energy: {electrode_energy:.1f} eV")
print(f"Temperature: {temperature:.0f} K; kT: {kt:.5f} eV")
print(f"Bias: {bias:.2f} V; mean field: {10*bias/thickness:.2f} MV/cm")
print(f"Decay constant: {kappa:.4f} 1/nm; kappa*d: {kappa*thickness:.3f}")
print(f"Attempt rate: {nu:.4e} 1/s")
print(f"Best position, equal electrodes: {center:.3f} nm")
print(f"Capture rate = emission rate at center: {gamma:.4e} 1/s")
print(f"Maximum harmonic rate: {rate_max:.4e} 1/s")
print(f"Occupation difference: {occupation_factor:.4f}")
print(f"Maximum current per trap: {current:.4e} A")
print(f"Harmonic rate at 4 nm: {one_way(4.0):.4e} 1/s")
print(f"Center/4 nm rate ratio: {rate_max/one_way(4.0):.2f}")
print(f"Profile full width at half maximum: {fwhm:.4f} nm")
print(f"Effective trap-layer thickness: {effective:.4f} nm")
print(f"Assumed aligned trap density: {trap_density_cm3:.1e} 1/cm3")
print(f"Sum of single-trap currents, trap-to-trap paths omitted: {density:.4e} A/cm2")
print(f"Scattering test thickness: {test_d:.1f} nm")
print(f"Test electrode energies: {kin_left:.1f}, {kin_right:.1f} eV")
print(f"Best position from scattering: {found:.5f} nm")
print(f"Best position from formula: {predicted:.5f} nm")
print(f"Largest integrated-rate error: {max(scatter_errors):.2e}")
print(f"Rate slope at zero-bias optimum: {zero_slope:.4f} 1/eV")
print(f"Zero-bias level above Fermi: {1000*zero_offset:.3f} meV")
print(f"Zero-bias best energy depth: {barrier-zero_offset:.5f} eV")
print(f"0.1 V level above mean Fermi: {1000*energy_results[1][0]:.3f} meV")
print(f"Same at 358 K: {1000*energy_results[2][0]:.3f} meV")
print(f"Full-bias spin shift: {spin_shift:.4f} nm")
print(f"Relaxation energy: {relaxation:.1f} eV")
print(f"Relaxation current factor: {relaxed_factor:.4e}")
print(f"Two-band gap: {gap:.1f} eV; current factor: {two_band:.3e}")
print(f"Mass 0.25 exponential current factor: {heavy:.4e}")
print(f"Three-dimensional current factor: {factor_3d:.4e}")
print(f"Optical permittivity: {optical_eps:.1f}")
print(f"Image-lowering current factor: {image_factor:.3f}")
print(f"0.1 V tilted optimum: {tilt_small[0]:.3f} nm")
print(f"0.1 V tilt current factor: {tilt_small[1]:.4f}")
print(f"1 V (1 MV/cm) tilted optimum: {tilt_large[0]:.3f} nm")
print(f"1 V tilt current factor: {tilt_large[1]:.4f}")
print(f"Polarization: {polarization:.0f} uC/cm2")
print(f"Screening length: {screening:.2f} nm; film permittivity: {film_eps:.0f}")
print(f"Residual depolarizing field magnitude: {10*abs(field_pol):.3f} MV/cm")
print(f"Polarized-film optimum: {pol_tilt[0]:.3f} nm")
print(f"Polarized-film current factor: {pol_tilt[1]:.4f}")
print(f"Direct-tunnelling current density: {direct_density:.3e} A/cm2")
print("verified")
```

Running it gives:

```
Film thickness: 10.0 nm
Barrier and trap depth: 2.00 eV
Tunnelling mass: 0.20 electron masses
Electrode kinetic energy: 5.0 eV
Temperature: 300 K; kT: 0.02585 eV
Bias: 0.10 V; mean field: 0.10 MV/cm
Decay constant: 3.2402 1/nm; kappa*d: 32.402
Attempt rate: 1.1459e+16 1/s
Best position, equal electrodes: 5.000 nm
Capture rate = emission rate at center: 9.7106e+01 1/s
Maximum harmonic rate: 4.8553e+01 1/s
Occupation difference: 0.7474
Maximum current per trap: 5.8141e-18 A
Harmonic rate at 4 nm: 1.4889e-01 1/s
Center/4 nm rate ratio: 326.10
Profile full width at half maximum: 0.4064 nm
Effective trap-layer thickness: 0.4848 nm
Assumed aligned trap density: 1.0e+19 1/cm3
Sum of single-trap currents, trap-to-trap paths omitted: 2.8186e-06 A/cm2
Scattering test thickness: 6.0 nm
Test electrode energies: 5.0, 1.0 eV
Best position from scattering: 3.03816 nm
Best position from formula: 3.03816 nm
Largest integrated-rate error: 1.90e-04
Rate slope at zero-bias optimum: 7.7350 1/eV
Zero-bias level above Fermi: 10.480 meV
Zero-bias best energy depth: 1.98952 eV
0.1 V level above mean Fermi: 22.605 meV
Same at 358 K: 26.339 meV
Full-bias spin shift: 0.0535 nm
Relaxation energy: 1.0 eV
Relaxation current factor: 2.5023e-05
Two-band gap: 5.5 eV; current factor: 7.021e+02
Mass 0.25 exponential current factor: 2.1829e-02
Three-dimensional current factor: 3.0505e-02
Optical permittivity: 4.5
Image-lowering current factor: 2.791
0.1 V tilted optimum: 4.967 nm
0.1 V tilt current factor: 1.0034
1 V (1 MV/cm) tilted optimum: 4.662 nm
1 V tilt current factor: 1.4250
Polarization: 20 uC/cm2
Screening length: 0.05 nm; film permittivity: 30
Residual depolarizing field magnitude: 1.738 MV/cm
Polarized-film optimum: 4.537 nm
Polarized-film current factor: 0.6364
Direct-tunnelling current density: 5.101e-21 A/cm2
verified
```
